# Harmonic-oscillator relaxation through Boltzmann distributions with Landau-Teller rates

## The situation and the result

Oscillators are dilute in a bath gas of fixed temperature. At time zero their vibration is hotter or colder than the bath, and collisions then carry energy across in single quanta. A vibrational temperature can be read from the populations of two neighbouring levels, or deduced from the mean energy. During relaxation these readings need not agree, because a distribution out of equilibrium with its bath need not have a temperature at all. The question is when they agree, and how the common temperature then moves.

The algebra uses atomic units, so $\hbar=1$; Boltzmann's constant $k$ is kept. Energies $n\omega$ are counted from the ground level, $n=0,1,2,\ldots$ without upper end, and $P_n(t)$ is the population of level $n$. The bath has inverse temperature $\beta>0$. Define
$$q=e^{-\beta\omega},\qquad N=\frac{q}{1-q},\qquad \lambda=\kappa(1-q),$$
where $\kappa$ is the rate of the jump $1\to0$. The Landau-Teller rates are $\kappa n$ for $n\to n-1$ and $q\kappa n$ for $n-1\to n$. Two statements are proved.

**Energy.** For every initial distribution with finite mean level $m_0$,
$$m(t)=\sum_n nP_n=N+(m_0-N)e^{-\lambda t}. \tag{1}$$

**Shape.** If the initial distribution is Boltzmann at some temperature, including zero, it is Boltzmann at every later time, with
$$kT(t)=\frac{\omega}{\ln[1+1/m(t)]}. \tag{2}$$

The second statement needs its condition. From another start with finite mean the energy still follows (1), but the distribution is not Boltzmann at any finite time.

## Where the rates come from

Let the oscillator, of mass $\mu$, couple to the bath through $xF$, with $x$ its displacement and $F$ a bath operator. In terms of ladder operators $x=(b+b^\dagger)/\sqrt{2\mu\omega}$, and $b^\dagger|n-1\rangle=\sqrt n\,|n\rangle$. Hence
$$|\langle n-1|x|n\rangle|^2=\frac{n}{2\mu\omega},$$
and $x$ connects neighbouring levels only.

To lowest order in the coupling, a rate is this factor times the bath spectrum at the energy the bath receives,
$$S(\Omega)=2\pi\sum_{a,b}p_a|F_{ba}|^2\,\delta(E_b-E_a-\Omega),\qquad p_a\propto e^{-\beta E_a}.$$
All oscillator gaps equal $\omega$, so every downward jump has the same bath factor $S(\omega)$, and $\kappa=S(\omega)/(2\mu\omega)$. An upward jump needs $S(-\omega)$. Exchanging the labels $a$ and $b$ in that sum turns the delta function into $\delta(E_b-E_a-\omega)$ and the weight into $p_b=p_ae^{-\beta\omega}$. Therefore $S(-\omega)=q\,S(\omega)$, which is the factor $q$ in the upward rates.

From here on the rates are the hypothesis. They leave out anharmonicity, multi-quantum jumps, dissociation and exchange of quanta between oscillators. If $\kappa$ results from binary collisions, it is proportional to the bath density. At fixed bath temperature the populations then depend on density and time only through their product: doubling the density halves every relaxation time and leaves the sequence of distributions unchanged.

## The master equation as a flux balance

The net downward flux from level $n$ to level $n-1$ is
$$J_n=\kappa n\,(P_n-qP_{n-1}),\qquad J_0=0. \tag{3}$$
Level $n$ gains $J_{n+1}$ from above and loses $J_n$ below, so
$$\frac{dP_n}{dt}=J_{n+1}-J_n. \tag{4}$$
Adding (4) over the levels below $n$ cancels all inner fluxes:
$$\frac{d}{dt}\sum_{k=0}^{n-1}P_k=J_n,\qquad n\ge1. \tag{5}$$
The sum is finite, so no assumption about high levels has entered. Differences of successive equations (5) give back (4), so the two sets are equivalent.

## A Boltzmann distribution stays Boltzmann

Try $P_n=(1-r)r^n$ with $r(t)=e^{-\omega/kT(t)}$ and $0\le r<1$. The sum in (5) is $1-r^n$, with time derivative $-nr^{n-1}r'$. The flux is
$$J_n=\kappa n(1-r)(r^n-qr^{n-1})=\kappa n(1-r)r^{n-1}(r-q).$$
The factor $nr^{n-1}$ stands on both sides of (5), and every $n$ is satisfied if
$$r'=-\kappa(1-r)(r-q). \tag{6}$$
Infinitely many equations have become one. The number of quanta $n$ in the rate matches the $n$ from differentiating $r^n$.

To solve (6), use the mean level of the Boltzmann distribution, $m=r/(1-r)$. Then $1-r=1/(1+m)$ and $r=m/(1+m)$, and
$$m'=\frac{r'}{(1-r)^2}=-\kappa\,\frac{r-q}{1-r}=-\kappa\,[m-q(1+m)]=-\lambda(m-N).$$
The last step uses $(1-q)m-q=(1-q)(m-N)$. The solution is (1). Since $m$ lies between $m_0$ and $N$, it stays non-negative and $r$ stays in its allowed range. From $1/r=1+1/m$ follows (2). That this is the only solution with the given start is shown below.

The temperature itself is not exponential in time, because (2) is not linear in $m$. For $m\gg1$ the logarithm is $1/m-1/(2m^2)+\ldots$, so $kT\approx\omega(m+\tfrac12)$. Temperature and energy therefore share the same exponential approximately when both the initial and the bath temperature are high, $kT\gg\omega$. In that regime $\lambda\approx\kappa\beta\omega$; for a cold bath $\lambda\to\kappa$.

## Why the rates must grow linearly

Replace $\kappa n$ by arbitrary downward rates $w_n$, keeping the upward rates $qw_n$. Equation (5) for a Boltzmann distribution with $0<r\ne q$ now demands
$$-nr^{n-1}r'=w_n(1-r)r^{n-1}(r-q)
\quad\Longrightarrow\quad
w_n=\frac{-r'}{(1-r)(r-q)}\,n.$$
The fraction is the same for all levels, so $w_n=nw_1$. Within this class of nearest-neighbour models, one moving Boltzmann solution is enough to force the Landau-Teller rates.

The endless ladder matters too. Suppose Landau-Teller rates act on a ladder whose top level is $L\ge2$, with $P_n\propto r^n$ initially. Dividing (4) by $P_n$ gives, at time zero,
$$\frac{d\ln P_n}{dt}=\kappa(r-q)\left[(n+1)-\frac nr\right]\quad(n<L),$$
$$\frac{d\ln P_L}{dt}=-\kappa(r-q)\frac Lr,$$
because nothing arrives from above the top. Subtracting the equation for $n-1$ from that for $n$ gives the motion of the ratios:
$$\frac{d}{dt}\ln\frac{P_n}{P_{n-1}}=
\begin{cases}
-\kappa(r-q)\,(1/r-1), & n<L,\\
-\kappa(r-q)\,(1/r+L), & n=L.
\end{cases}$$
During cooling, $r>q$, the top pair at once becomes colder than the rest. In a numerical calculation the cut must therefore lie where the population is negligible throughout.

## Any initial distribution

For a general start define $G=\sum_nz^nP_n(t)$ with $|z|<1$. Populations are at most one and the rates grow linearly, so the series of time derivatives converges uniformly in time and may be summed term by term. Written out, (4) is
$$\frac{dP_n}{dt}=\kappa\left[(n+1)P_{n+1}-q(n+1)P_n-nP_n+qnP_{n-1}\right].$$
With $G_z=\partial G/\partial z$, the four sums over $z^n$ are
$$\sum z^n(n+1)P_{n+1}=G_z,\qquad \sum z^n(n+1)P_n=zG_z+G,$$
$$\sum z^nnP_n=zG_z,\qquad \sum z^nnP_{n-1}=z^2G_z+zG.$$
The coefficient of $G_z$ is $1-qz-z+qz^2=(1-z)(1-qz)$, and that of $G$ is $-q(1-z)$.

Change the variable to $x=1-z$. Then $G_z=-\partial G/\partial x$, $1-qz=(1-q)(1+Nx)$ and $\kappa q=\lambda N$, so
$$\frac{\partial G}{\partial t}=-\lambda x(1+Nx)\frac{\partial G}{\partial x}-\lambda Nx\,G. \tag{7}$$

Follow $G$ along a path $x(s)$ with $dx/ds=\lambda x(1+Nx)$, which ends at a chosen $x\in(0,1]$ at $s=t$. Equation (7) then reads $dG/ds=-\lambda Nx\,G$. For the path, $u=1/x$ obeys $du/ds=-\lambda(u+N)$, so $u(t)+N=[u(0)+N]\eta$ with
$$\eta=e^{-\lambda t},\qquad a=N(1-\eta).$$
Solving for the starting point gives $u(0)=[u(t)+a]/\eta$, that is
$$x(0)=y=\frac{\eta x}{1+ax}. \tag{8}$$
Since $0<y\le x\le1$, the path stays where $G$ is defined.

For the amplitude, note that $d\ln(1+Nx)/ds=\lambda Nx$. The product $G\,(1+Nx)$ is therefore constant along the path. From (8) and $a+N\eta=N$,
$$1+Ny=\frac{1+ax+N\eta x}{1+ax}=\frac{1+Nx}{1+ax}.$$
With $G_0(y)=\sum_nP_n(0)(1-y)^n$, the solution is
$$G(x,t)=\frac{G_0(y)}{1+ax}. \tag{9}$$

Any solution made of probabilities must have this generating function, and a power series fixes its coefficients, so the solution is unique. It also exists. Put $c=a/(1+a)$. Then $1+ax=(1+a)(1-cz)$, whose inverse has non-negative coefficients in $z$, and
$$1-y=1-\frac{\eta}{1+a}+\frac{\eta(1-c)}{1+a}\sum_{k\ge1}c^{k-1}z^k$$
has them too, because $\eta\le1\le1+a$. So (9) has non-negative coefficients. At $x=0$ it equals one, so they sum to one. Reversing the steps shows that (9) obeys (7), and comparing powers of $z$ returns (4).

**The mean.** The quotient $(1-z^n)/(1-z)=1+z+\ldots+z^{n-1}$ rises to $n$ as $z\to1$, so $(1-G)/x\to m$ as $x\to0$. From (9),
$$\frac{1-G}{x}=\frac{1}{1+ax}\left[a+\frac{1-G_0(y)}{y}\,\frac yx\right]\;\longrightarrow\;a+m_0\eta,$$
since $y/x\to\eta$. This is (1), for every start with finite mean.

**The shape.** A Boltzmann distribution has $G=(1-r)/(1-rz)=1/(1+mx)$. Inserting $G_0=1/(1+m_0y)$ in (9) gives $1/[1+(a+m_0\eta)x]$, again Boltzmann. Conversely, let $G(x,t)=1/(1+mx)$ at one later time. Inverting (8) gives $x=y/(\eta-ay)$, hence
$$G_0(y)=\frac{1+ax}{1+mx}=\frac{\eta}{\eta+(m-a)y}=\frac{1}{1+m_0y},$$
because $m-a=m_0\eta$. The start was then Boltzmann as well. The family can be neither left nor entered in finite time.

## How fast other distributions approach the family

Let the second moment be finite and put $F=\langle n(n-1)\rangle$. For small $x$, $G=1-mx+\tfrac12Fx^2+\ldots$. A Boltzmann distribution has $1/(1+mx)=1-mx+m^2x^2-\ldots$, so $F=2m^2$. The quantity
$$A=\langle n(n-1)\rangle-2\langle n\rangle^2$$
is thus the variance minus the value $m(m+1)$ of the Boltzmann distribution with the same mean.

To find its motion, expand (9) with $y=\eta x-a\eta x^2+\ldots$ and $1/(1+ax)=1-ax+a^2x^2-\ldots$. The coefficient of $x^2$ gives
$$F=2a^2+4am_0\eta+F_0\eta^2.$$
Subtracting $2m^2=2(a+m_0\eta)^2$ leaves
$$A(t)=A(0)\,e^{-2\lambda t}. \tag{10}$$

The populations approach the Boltzmann values at least this fast. The Boltzmann distribution with mean $m(t)$ evolves from the one with mean $m_0$, so the generating function of the difference is
$$\frac{1}{1+ax}\left[G_0(y)-\frac1{1+m_0y}\right].$$
Inside the bracket the terms of order zero and one in $y$ cancel. For $|z|\le1$ also $|1-y|\le1$, and there $|(1-y)^n-1+ny|\le\tfrac12n(n-1)|y|^2$. The bracket is thus at most $(\tfrac12F_0+m_0^2)|y|^2$. Since $|1+ax|\ge1$, $|y|\le\eta|x|$, so on a fixed circle $|z|<1$ the difference is bounded by a constant times $\eta^2$. Each coefficient, and so the error of each population, is then at most a constant times $e^{-2\lambda t}$. The energy excess falls only as $e^{-\lambda t}$. The bound is on absolute errors; the relative error of a thinly populated level can stay large much longer.

## Worked example

The parameters are round model values: $\omega=0.10$ eV, bath $kT=0.05$ eV, initial $kT=0.20$ eV. Then
$$q=e^{-2}=0.1353,\qquad N=\frac{0.1353}{0.8647}=0.1565,\qquad m_0=\frac1{e^{0.5}-1}=1.5415,$$
and $\tau=1/\lambda=1.157/\kappa$. At $t=\tau$,
$$m=0.1565+(1.5415-0.1565)\times0.3679=0.6660.$$
The energy is $0.0666$ eV, and (2) gives $kT=0.10/\ln(1+1/0.6660)=0.1091$ eV, or about $1266$ K. The cooling runs as follows.

| $t/\tau$ | energy (eV) | $kT$ (eV) | $P_0$ | $P_1$ | $P_2$ |
|---|---|---|---|---|---|
| 0 | 0.1541 | 0.2000 | 0.393 | 0.239 | 0.145 |
| 1 | 0.0666 | 0.1091 | 0.600 | 0.240 | 0.096 |
| 2 | 0.0344 | 0.0734 | 0.744 | 0.190 | 0.049 |
| 3 | 0.0225 | 0.0591 | 0.816 | 0.150 | 0.028 |

At $t=\tau$ both $P_1/P_0$ and $P_2/P_1$ equal $0.400$, as one temperature requires. The energy excess has fallen to $0.368$ of its initial value, the temperature excess only to $0.394$. Fitting an exponential to the temperature would therefore give a biased rate. Heating from the ground level gives $0.0099$ eV and $kT=0.0415$ eV after the same time.

A start with all oscillators in $n=4$ has $A(0)=12-32=-20$. At $t=2\tau$ the energy is $0.0677$ eV, close to that of the Boltzmann start at $\tau$, and $A=-20e^{-4}=-0.366$. Half the summed absolute population difference from the Boltzmann distribution of equal mean is still $0.091$; at $4\tau$ it is $0.003$. Between $7\tau$ and $8\tau$ it shrinks by the factor $0.1359$, near $e^{-2}=0.1353$.

Changed models, started at $kT=0.20$ eV, show the loss of a common temperature. The entries are $kT$ in eV from three level pairs at $t=1/\kappa$.

| model | 0–1 | 2–3 | 4–5 |
|---|---|---|---|
| Landau-Teller | 0.117 | 0.117 | 0.117 |
| constant $w_n=\kappa$ | 0.095 | 0.198 | 0.200 |
| quadratic $w_n=\kappa n^2$ | 0.130 | 0.056 | 0.052 |
| Landau-Teller, six levels | 0.114 | 0.095 | 0.067 |

The six-level ladder is coldest at the top, in the sense derived above. With quadratic rates the energy is not a single exponential either: its instantaneous decay rate drops from $3.53\kappa$ at time zero to $1.05\kappa$ at $t=1/\kappa$, while the Landau-Teller value stays at $0.865\kappa$.

## Use in a calculation

The recipe holds as far as the Landau-Teller rates do. In a real molecule the gaps shrink up the ladder and collisional rates depend steeply on the gap, so $w_n$ grows faster than $n$ and the common temperature is lost once upper levels are populated. As a rough size: with levels $\omega[n-0.005\,n(n-1)]$, an adiabatic collision factor $e^{-2\pi\Delta E/\alpha v}$ averaged over the bath ($\Delta E$ the gap, $v$ the collision speed, repulsion range $\alpha=4$ Å$^{-1}$, collision mass 20 u) and the temperatures of the example, $w_5\approx1.6\times5w_1$, and the pairs 0–1, 2–3, 4–5 read about $0.13$, $0.09$, $0.07$ eV at $t=1/\kappa$ in place of a common $0.117$ eV. Such cases need the rate matrix.

Within the model, for a Boltzmann start no rate matrix is needed. Compute $m_0=1/(e^{\omega/kT_0}-1)$ from the initial temperature $T_0$, advance it with (1), and obtain $P_n=m^n/(1+m)^{n+1}$ and the temperature from (2). For a start at zero temperature set $m_0=0$; at $t=0$ the temperature is then the limit zero of (2).

For another start with finite mean, (1) still gives the energy, but (2) then defines only the temperature of a Boltzmann distribution with equal energy. Equation (10) gives a check on whether that number describes the populations: compare $|A(t)|$ with the Boltzmann variance $m(m+1)$. The ratio tests the variance only. A small value does not prove a good description, since a distribution can have $A=0$ without being Boltzmann; $P_0=\tfrac23$, $P_3=\tfrac13$ is an example. In a cold bath the ratio also becomes small while excited levels are still far off. For $N\ll\eta\ll1$ and a start in $n=4$, (9) reduces to $(1-\eta x)^4$, so the ratio is about $5\eta$ while $P_2\approx6\eta^2$ is only $\tfrac38$ of the Boltzmann value $16\eta^2$. At $\beta\omega=8$ and $t=5\tau$ the ratio is $0.03$, yet the pairs 0–1 and 3–4 give $kT/\omega=0.28$ and $0.17$. A large value shows that the variance is misrepresented, but it can come from a very small population in very high levels while the low levels are close to Boltzmann.

The numerical check compares these formulas with the exponential of the rate matrix on 120 levels, where the populations near the cut are negligible for the starts used.

## Computed values

```
2*mu*omega*|<n-1|x|n>|^2, n=1..4: 1.000000 2.000000 3.000000 4.000000
omega = 0.10 eV, bath kT = 0.05 eV, initial kT = 0.20 eV
q = 0.13534, equilibrium mean level N = 0.15652
initial mean level m0 = 1.54149
lambda = 0.86466 kappa, tau = 1.15652 /kappa
equilibrium energy = 0.01565 eV
Cooling: t/tau, energy (eV), kT (eV), P0, P1, P2
  0.0  0.15415  0.20000  0.39347  0.23865  0.14475
  0.5  0.09965  0.14391  0.50086  0.25000  0.12478
  1.0  0.06660  0.10907  0.60023  0.23995  0.09593
  2.0  0.03440  0.07337  0.74407  0.19043  0.04874
  3.0  0.02255  0.05907  0.81601  0.15014  0.02762
at t=tau: kT = 0.10907 eV, T = 1265.7 K
at t=tau: remaining excess, energy 0.36788, temperature 0.39378
required rates w_n/w_1, n=1..6: 1.00000 2.00000 3.00000 4.00000 5.00000 6.00000
heating from ground level, t=tau: energy = 0.00989 eV, kT = 0.04154 eV
Start in n=4: t/tau, energy (eV), A=<n(n-1)>-2<n>^2, distance
  0.0  0.40000  -20.00000  0.918080
  1.0  0.15705  -2.70671  0.292342
  2.0  0.06767  -0.36631  0.091107
  3.0  0.03479  -0.04958  0.017949
  4.0  0.02269  -0.00671  0.003027
distance(8 tau)/distance(7 tau) = 0.13591, exp(-2) = 0.13534
kT (eV) from level pairs 0-1, 2-3, 4-5 at t = 1/kappa
  Landau-Teller: 0.11695  0.11695  0.11695
  constant rates: 0.09505  0.19826  0.20000
  quadratic rates: 0.13038  0.05582  0.05227
  six-level ladder: 0.11420  0.09479  0.06702
energy decay rate (kappa) at t=0 and t=1/kappa
  Landau-Teller: 0.86466  0.86466
  quadratic rates: 3.53042  1.04781
```
